# Counting the Domain States of Polar Hafnia in a Fluorite Parent: a numerical check

```python
# Result under test: Pca2_1 hafnia has 48 domain states in a fluorite parent,
#   N = (parent point order / child point order) * (primitive-cell multiplication),
# with 8 states for each of 6 polarization directions.
# A state is a displacement pattern on the 12 fluorite sites of the cubic cell,
# with its mean removed. Site coordinates are integers in eighths of the cubic
# edge, Hf at the origin; displacements are integers in pm.
# An operation is (R, t): site r -> R r + t, displacement u -> R u.
from collections import Counter
from itertools import permutations, product
import numpy as np
from scipy.constants import e, k, epsilon_0

FCC = [(0, 0, 0), (0, 4, 4), (4, 0, 4), (4, 4, 0)]
HF_SITES = FCC
O_SITES = list(product((2, 6), repeat=3))
FORMAL = {"Hf": 4, "O": -2}


def wrap(v):
    return tuple(int(x) % 8 for x in v)


def label(R, t):
    return tuple(int(x) for x in R.flatten()), wrap(t)


rotations = []
for perm in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        R = np.zeros((3, 3), dtype=int)
        for row in range(3):
            R[row, perm[row]] = signs[row]
        rotations.append(R)
parent_ops = [(R, np.array(t)) for R in rotations for t in FCC]

# The parent operations must really map fluorite onto itself.
for R, t in parent_ops:
    assert {wrap(R @ np.array(s) + t) for s in HF_SITES} == set(HF_SITES)
    assert {wrap(R @ np.array(s) + t) for s in O_SITES} == set(O_SITES)

# General positions of Pca2_1 in its standard origin.
standard = [(np.diag([1, 1, 1]), np.array([0, 0, 0])),
            (np.diag([-1, -1, 1]), np.array([0, 0, 4])),
            (np.diag([1, -1, 1]), np.array([4, 0, 0])),
            (np.diag([-1, 1, 1]), np.array([4, 0, 4]))]

# Search for origins at which all four operations belong to the parent.
embeddings = {}
for sx, sy in product(range(8), repeat=2):
    shift = np.array([sx, sy, 0])
    moved = [(R, t + (R - np.eye(3, dtype=int)) @ shift) for R, t in standard]
    if all(wrap(t) in FCC for R, t in moved):
        embeddings[frozenset(label(R, t) for R, t in moved)] = (moved, shift)
assert len(embeddings) == 1
child_ops, origin_shift = next(iter(embeddings.values()))


def apply(op, pattern):
    R, t = op
    return {wrap(R @ np.array(s) + t): tuple(int(x) for x in R @ np.array(u))
            for s, u in pattern.items()}


def key(pattern):
    # Multiplying by the atom number keeps the mean-free pattern integer.
    total = np.sum(list(pattern.values()), axis=0)
    n = len(pattern)
    return tuple(sorted((s, tuple(int(x) for x in n * np.array(u) - total))
                        for s, u in pattern.items()))


def analyse(pattern):
    reference = key(pattern)
    images, kept = set(), []
    for op in parent_ops:
        image = key(apply(op, pattern))
        images.add(image)
        if image == reference:
            kept.append(label(*op))
    point_order = len({R for R, t in kept})
    identity = tuple(int(x) for x in np.eye(3, dtype=int).flatten())
    translations = sum(R == identity for R, t in kept)
    return len(images), point_order, len(FCC) // translations, set(kept)


# Full Pca2_1 pattern generated from three independent atoms.
seeds = {(0, 0, 0): (15, 10, 0),
         (2, 2, 2): (30, -10, -50),
         (2, 6, 2): (-25, 12, 0)}
full = {}
for site, u in seeds.items():
    for R, t in child_ops:
        full[wrap(R @ np.array(site) + t)] = tuple(int(x) for x in R @ np.array(u))
assert set(full) == set(HF_SITES) | set(O_SITES)

rest = {s: (0, 0, 0) for s in HF_SITES}
polar = {**rest, **{s: (0, 0, -50) for s in O_SITES}}
tetragonal = {**rest, **{s: (0, 0, 50 if s[0] == s[1] else -50) for s in O_SITES}}
layered = {**rest, **{s: (0, 0, -50 if s[1] == 2 else 0) for s in O_SITES}}

n_full, order_full, mult_full, kept_full = analyse(full)
assert kept_full == {label(R, t) for R, t in child_ops}
controls = {"uniform polar shift": (polar, (6, 8, 1)),
            "tetragonal oxygen mode": (tetragonal, (6, 16, 2)),
            "polar shift in alternate layers": (layered, (24, 4, 2))}
control_results = {}
for name, (pattern, expected) in controls.items():
    found = analyse(pattern)[:3]
    assert found == expected
    assert found[0] * found[1] == len(rotations) * found[2]
    control_results[name] = found

# Primitive-cell multiplication from lattice volumes, apart from the patterns.
primitive_volume = abs(np.linalg.det(np.array(FCC[1:]) / 8))
volume_ratio = 1 / primitive_volume
assert abs(volume_ratio - mult_full) < 1e-12
predicted = len(rotations) / len(standard) * volume_ratio
assert n_full == 48 and abs(n_full - predicted) < 1e-9

# Sort the states by dipole (e pm per cell) and by the cell edges along x, y, z.
edges_nm = (0.52, 0.50, 0.51)


def dipole(pattern, charges=FORMAL):
    return sum(charges["Hf" if s in HF_SITES else "O"] * np.array(u)
               for s, u in pattern.items())


states = {}
for op in parent_ops:
    image = apply(op, full)
    edges = tuple(float(x) for x in abs(op[0]) @ np.array(edges_nm))
    tag = (tuple(int(x) for x in dipole(image)), edges)
    assert states.setdefault(key(image), tag) == tag
by_direction = Counter(p for p, edges in states.values())
by_strain = Counter(edges for p, edges in states.values())
by_both = Counter(states.values())
assert len(by_direction) == 6 and set(by_direction.values()) == {8}
assert all(np.count_nonzero(p) == 1 for p in by_direction)
assert len(by_strain) == 6 and set(by_strain.values()) == {8}
assert len(by_both) == 12 and set(by_both.values()) == {4}

# States with equal dipole and strain must be linked by lost translations alone.
shifted = {key(apply((np.eye(3, dtype=int), np.array(t)), full)) for t in FCC}
assert shifted == {s for s, tag in states.items() if tag == states[key(full)]}

# Operations that keep a vector along +z.
z_axis = np.array([0, 0, 1])
keep_z = sum(np.array_equal(R @ z_axis, z_axis) for R in rotations)
assert len(rotations) // keep_z == len(by_direction)

# Worked example in SI, rough hafnia-like parameters.
volume = np.prod(edges_nm) * 1e-27
field = 2e8
P = dipole(full)[2] * e * 1e-12 / volume
u_hf, u_o1, u_o2 = (u[2] * 1e-12 for u in seeds.values())
P_formula = 4 * e / volume * (4 * u_hf - 2 * u_o1 - 2 * u_o2)
assert abs(P / P_formula - 1) < 1e-12
born = {"Hf": 5.0, "O": -2.5}
P_born = dipole(full, born)[2] * e * 1e-12 / volume
energy_mev = P * field * volume / e * 1e3

grain_counts = {}
for normal in ((0, 0, 1), (1, 1, 0), (1, 1, 1)):
    projections = [int(np.dot(p, normal)) for p, edges in states.values()]
    counts = tuple(sum(np.sign(q) == sign for q in projections) for sign in (1, 0, -1))
    best = max(projections) / np.linalg.norm(normal) * e * 1e-12 / volume
    grain_counts[normal] = (counts, best)
assert grain_counts[(0, 0, 1)][0] == (8, 32, 8)
assert grain_counts[(1, 1, 0)][0] == (16, 16, 16)
assert grain_counts[(1, 1, 1)][0] == (24, 0, 24)
assert abs(grain_counts[(1, 1, 1)][1] * np.sqrt(3) / P - 1) < 1e-12

# Neglected effects.
a, b, c = edges_nm
twin_deg = 2 * np.degrees(np.arctan(a / b)) - 90
line_1, line_2 = np.array([a, -b]), np.array([b, -a])
cosine = line_1 @ line_2 / (np.linalg.norm(line_1) * np.linalg.norm(line_2))
assert abs(np.degrees(np.arccos(cosine)) - twin_deg) < 1e-6
mean_edge = np.prod(edges_nm) ** (1 / 3)
up_states = [edges for p, edges in states.values() if p[2] > 0]
strain_x = Counter(edges[0] / mean_edge - 1 for edges in up_states)
assert sorted(strain_x.values()) == [4, 4]
strain_gap = max(strain_x) - min(strain_x)
stress = 1e9
stress_mev = stress * strain_gap * volume / e * 1e3
delta_eps = 5.0
dielectric_mev = 0.5 * epsilon_0 * delta_eps * field**2 * volume / e * 1e3
temperature = 300.0
thermal_mev = k * temperature / e * 1e3
breakdown = 4e8

print("Parent point-group order:", len(rotations))
print("Child point-group order:", order_full)
print("Primitive-cell multiplication:", mult_full)
print("Parent operations modulo cubic translations:", len(parent_ops))
print("Distinct states found by enumeration:", n_full)
print("States predicted by the index formula:", round(predicted))
print("Origin shift along b (cubic edges):", origin_shift[1] % 4 / 8)
print("Parent point operations keeping +z:", keep_z)
print("Polarization directions:", len(by_direction))
print("States per direction:", sorted(by_direction.values()))
print("Strain states:", len(by_strain), " states in each:", sorted(by_strain.values()))
print("Orientation states:", len(by_both), " translation states in each:",
      by_both[states[key(full)]])
for name, (count, order, mult) in control_results.items():
    print(f"{name}: states {count}, point order {order}, multiplication {mult}")
print("Cell edges a, b, c (nm):", *edges_nm)
for name, u in zip(("Hf", "O polar layer", "O other layer"), seeds.values()):
    print(f"Displacement of {name} along a, b, c (pm):", *u)
print(f"Cell volume (nm^3): {volume * 1e27:.4f}")
print(f"Polarization, formal charges (uC/cm2): {P * 100:.1f}")
print(f"Field (MV/cm): {field / 1e8:.1f}")
print(f"Energy P E V per cell (meV): {energy_mev:.1f}")
for normal, (counts, best) in grain_counts.items():
    print(f"Field along {normal}: favoured, neutral, opposed = {counts}; "
          f"largest projection {best * 100:.1f} uC/cm2")
print(f"Twin rotation, a and b exchanged (degrees): {twin_deg:.2f}")
print(f"In-plane strain difference (percent): {strain_gap * 100:.2f}")
print("Sizes of the two groups split by in-plane stress:", sorted(strain_x.values()))
print(f"Splitting at {stress / 1e9:.0f} GPa per cell (meV): {stress_mev:.1f}")
print(f"Assumed permittivity difference: {delta_eps:.0f}")
print(f"Dielectric anisotropy energy per cell (meV): {dielectric_mev:.2f}")
print(f"Rough Born charges Hf, O (e): {born['Hf']}, {born['O']}")
print(f"Polarization, rough Born charges (uC/cm2): {P_born * 100:.1f}")
print(f"Thermal energy kT at {temperature:.0f} K (meV): {thermal_mev:.1f}")
print(f"Assumed rough breakdown field (MV/cm): {breakdown / 1e8:.1f}")
print(f"Field / breakdown field: {field / breakdown:.2f}")
print("success")
```

Printed output:

```
Parent point-group order: 48
Child point-group order: 4
Primitive-cell multiplication: 4
Parent operations modulo cubic translations: 192
Distinct states found by enumeration: 48
States predicted by the index formula: 48
Origin shift along b (cubic edges): 0.25
Parent point operations keeping +z: 8
Polarization directions: 6
States per direction: [8, 8, 8, 8, 8, 8]
Strain states: 6  states in each: [8, 8, 8, 8, 8, 8]
Orientation states: 12  translation states in each: 4
uniform polar shift: states 6, point order 8, multiplication 1
tetragonal oxygen mode: states 6, point order 16, multiplication 2
polar shift in alternate layers: states 24, point order 4, multiplication 2
Cell edges a, b, c (nm): 0.52 0.5 0.51
Displacement of Hf along a, b, c (pm): 15 10 0
Displacement of O polar layer along a, b, c (pm): 30 -10 -50
Displacement of O other layer along a, b, c (pm): -25 12 0
Cell volume (nm^3): 0.1326
Polarization, formal charges (uC/cm2): 48.3
Field (MV/cm): 2.0
Energy P E V per cell (meV): 80.0
Field along (0, 0, 1): favoured, neutral, opposed = (np.int64(8), np.int64(32), np.int64(8)); largest projection 48.3 uC/cm2
Field along (1, 1, 0): favoured, neutral, opposed = (np.int64(16), np.int64(16), np.int64(16)); largest projection 34.2 uC/cm2
Field along (1, 1, 1): favoured, neutral, opposed = (np.int64(24), np.int64(0), np.int64(24)); largest projection 27.9 uC/cm2
Twin rotation, a and b exchanged (degrees): 2.25
In-plane strain difference (percent): 3.92
Sizes of the two groups split by in-plane stress: [4, 4]
Splitting at 1 GPa per cell (meV): 32.5
Assumed permittivity difference: 5
Dielectric anisotropy energy per cell (meV): 0.73
Rough Born charges Hf, O (e): 5.0, -2.5
Polarization, rough Born charges (uC/cm2): 60.4
Thermal energy kT at 300 K (meV): 25.9
Assumed rough breakdown field (MV/cm): 4.0
Field / breakdown field: 0.50
success
```
